# Kohler's variational principle and a lower bound on conductivity

An electron drifting in a III-V semiconductor near room temperature gains or loses a large part of its energy whenever it absorbs or emits a polar optical phonon, and it tends to keep part of its direction. Its response to the field then depends on the response at the energies it came from, and no relaxation time can be read off from the scattering rate. A guessed distribution still gives a number for the conductivity. The question is on which side of the true value that number lies, and by how much.

## A case with a relaxation time

I use Hartree atomic units (\(\hbar=m_e=e=1\)), with \(\beta=1/kT\). Take a parabolic band of mass \(m\), few enough electrons that \(f_0\propto e^{-\beta E}\), and elastic scattering that sends an electron with equal probability into every direction, at rate \(\gamma(E)\). Write the distribution in a unit field along \(z\) as \(f=f_0+\beta f_0\phi\). For a carrier of charge \(q\), \(q^2=1\), the steady state balances field and scattering:
\[
q\,\frac{\partial f_0}{\partial k_z}=-q v_z\beta f_0=-\gamma\,\beta f_0\,\phi .
\]
The scattered-in electrons do not appear because \(\phi\) is odd in direction and averages to zero. Hence \(\phi=qk_za(E)\) with \(a=1/(m\gamma)\).

The current is \(\sum q v_z\beta f_0\phi\) per volume. Since \(k_z^2\) averages to \(k^2/3\) and the density of states goes as \(\sqrt E\), its energy weight is \(E^{3/2}e^{-\beta E}\). For \(a=1\) an integration by parts gives \(\sum k_zv_z\beta f_0=-\sum k_z\,\partial f_0/\partial k_z=\sum f_0\), which is the density \(n\). So
\[
\mu=\frac{\sigma}{n}=\langle a\rangle=\frac1m\Big\langle\frac1\gamma\Big\rangle,\qquad
\langle g\rangle=\frac{\int E^{3/2}e^{-\beta E}g\,dE}{\int E^{3/2}e^{-\beta E}dE}.
\]
Now let \(a\) be any trial function. The Cauchy–Schwarz inequality gives
\[
\langle a\rangle^2=\big\langle\sqrt\gamma\,a\cdot\tfrac{1}{\sqrt\gamma}\big\rangle^2\le\langle\gamma a^2\rangle\Big\langle\frac1\gamma\Big\rangle
\;\Rightarrow\;
\frac{\langle a\rangle^2}{m\langle\gamma a^2\rangle}\le\mu .
\]
The numerator is the squared drift of the trial, and the denominator measures how strongly collisions act on it.

As a check, acoustic phonons treated as elastic give \(\gamma=\gamma_T\sqrt{E/kT}\). With \(\Gamma(5/2)=3\sqrt\pi/4\),
\[
\Big\langle\frac1\gamma\Big\rangle=\frac{\Gamma(2)}{\Gamma(5/2)\gamma_T}=\frac{4}{3\sqrt\pi\,\gamma_T},\qquad
\langle\gamma\rangle=\frac{\Gamma(3)}{\Gamma(5/2)}\gamma_T=\frac{8\gamma_T}{3\sqrt\pi}.
\]
The trial \(a=\) const therefore yields the fraction \(\frac{3\sqrt\pi}{8}\cdot\frac{3\sqrt\pi}{4}=9\pi/32=0.884\) of the true mobility. A crude guess costs 12 %, on the safe side.

## The general collision operator

Now allow any band, inelastic scattering and Pauli blocking. The label \(k\) may include valley and subband; scattering conserves spin. Let \(S(k,k')\) be the rate from \(k\) to \(k'\), caused by impurities and by phonons held in equilibrium. In the golden rule both directions share one squared matrix element, and the phonon factors obey \(N/(N+1)=e^{-\beta\omega}\). This is detailed balance:
\[
e^{-\beta E}S(k,k')=e^{-\beta E'}S(k',k).
\]
The collision term is
\[
C_k=\sum_{k'}\big[f'(1-f)S(k',k)-f(1-f')S(k,k')\big].
\]
Define \(\phi\) by \(f/(1-f)=e^{-\beta(E-\zeta-\phi)}\), with \(\zeta\) the chemical potential. Taking \((1-f)(1-f')\) out of both terms and using detailed balance in the first,
\[
C_k=\sum_{k'}(1-f)(1-f')\,e^{-\beta(E-\zeta)}S(k,k')\big[e^{\beta\phi'}-e^{\beta\phi}\big].
\]
The bracket is already of first order, so its prefactor can be taken at equilibrium, where \((1-f_0)e^{-\beta(E-\zeta)}=f_0\). Hence \(C=-P\phi\) with
\[
(P\phi)_k=\beta\sum_{k'}W(k,k')(\phi_k-\phi_{k'}),\quad W=f_0(1-f_0')S(k,k')=W(k',k).
\]
To the same order \(f=f_0+(-\partial f_0/\partial E)\phi\), because \(-\partial f_0/\partial E=\beta f_0(1-f_0)\).

Let \(\langle a,b\rangle=\frac2V\sum_k a_kb_k\), the 2 counting spin. Averaging \(\langle\psi,P\chi\rangle\) with the same sum after exchanging \(k\) and \(k'\) gives
\[
\langle\psi,P\chi\rangle=\frac{\beta}{V}\sum_{kk'}W(k,k')(\psi_k-\psi_{k'})(\chi_k-\chi_{k'}).
\]
So \(P\) is symmetric and \(\langle\psi,P\psi\rangle\ge0\). It vanishes when \(\psi\) is equal on all states that scattering connects. Constants are such null vectors (particle number is conserved); for purely elastic scattering so are functions of energy.

## Field, current and dissipation

The field term for unit field is \(q\,\partial f_0/\partial k_z=qv_z\,\partial f_0/\partial E=-X\), with \(X=qv_z(-\partial f_0/\partial E)\). Setting it equal to \(C=-P\phi\),
\[
P\phi=X,\qquad \sigma=\frac2V\sum_k qv_z\Big(-\frac{\partial f_0}{\partial E}\Big)\phi_k=\langle\phi,X\rangle=\langle\phi,P\phi\rangle .
\]
If \(Ph=0\), then \(\langle h,X\rangle=\langle h,P\phi\rangle=\langle Ph,\phi\rangle=0\). A steady state therefore requires \(X\) to be orthogonal to every null vector. For the two kinds above this holds because \(X\) is odd and they are even under \(k\to-k\). A null vector added to \(\phi\) leaves \(\sigma\) unchanged.

The quadratic form has a physical meaning. With \(k_B=1\), collisions change the electron entropy at the rate \(-\sum C\ln[f/(1-f)]=\beta\sum C(E-\zeta-\phi)\). The bath receives the heat \(-\sum CE\), hence the entropy \(-\beta\sum CE\). Since \(\sum C=0\), the total is \(-\beta\sum C\phi\). In a weak field \(F\) the response is \(F\phi\), so \(T\) times the entropy production per volume is \(F^2\langle\phi,P\phi\rangle=\sigma F^2\), the Joule heat.

A model with 24 states, random rates in detailed balance and Pauli blocking tests this stage. In its dimensionless units, the steady state of the nonlinear collision term, the linear equation and the entropy production each give \(\sigma=0.42274\).

## The bound

Let \(\psi\) be any real trial with \(\langle\psi,P\psi\rangle>0\), and \(c\) a real number. Since \(P\) is non-negative and symmetric and \(P\phi=X\),
\[
0\le\langle\phi-c\psi,P(\phi-c\psi)\rangle=\sigma-2c\langle\psi,X\rangle+c^2\langle\psi,P\psi\rangle .
\]
The right side is smallest at \(c=\langle\psi,X\rangle/\langle\psi,P\psi\rangle\), which gives
\[
\boxed{\;\sigma\ge\frac{\langle\psi,X\rangle^2}{\langle\psi,P\psi\rangle}\;}
\]
with equality only if \(\phi-c\psi\) is a null vector. Kohler's form follows by fixing the scale of the trial so that \(\langle\psi,P\psi\rangle=\langle\psi,X\rangle\). The quotient is then \(\langle\psi,P\psi\rangle\) itself: among trials that dissipate what the field supplies, the true response dissipates most. The scale matters, for \(\langle\psi,X\rangle\) alone doubles when \(\psi\) is doubled and bounds nothing.

In the 24-state model the best of 2000 random trials reaches 0.18757, and numerical maximization of the quotient climbs to 0.42274, the steady-state value.

To see how an error in the trial enters, put \(\psi=\phi+\delta\,\eta\), with \(u=\langle\eta,X\rangle\) and \(w=\langle\eta,P\eta\rangle\). Then \(\langle\psi,X\rangle=\sigma+\delta u\) and \(\langle\psi,P\psi\rangle=\sigma+2\delta u+\delta^2w\), so
\[
\sigma-\frac{\langle\psi,X\rangle^2}{\langle\psi,P\psi\rangle}=\frac{\delta^2(\sigma w-u^2)}{\sigma+2\delta u+\delta^2w}.
\]
The terms linear in \(\delta\) have cancelled in the numerator, and the deficit is of second order.

For a combination \(\psi=\sum_rc_ru_r\), set \(b_r=\langle u_r,X\rangle\) and \(D_{rs}=\langle u_r,Pu_s\rangle\). The inequality with \(c=1\) reads \(\sigma\ge2\sum c_rb_r-\sum c_rD_{rs}c_s\). The right side is largest where \(Dc=b\), so
\[
\sigma\ge b^{T}D^{-1}b ,
\]
provided no combination of the \(u_r\) is a null vector. More functions enlarge the set of trials, so the bound cannot fall. How fast it rises depends on the functions.

## Where the bound fails

A magnetic field \(\mathbf B\) adds to \(P\) an operator \(A\) proportional to \((-\partial f_0/\partial E)(\mathbf v\times\mathbf B)\cdot\nabla_k\). The flow \(\mathbf v\times\mathbf B\) keeps the energy fixed. It also has no divergence in \(k\), since \(\mathbf v\) is a gradient. Integration by parts then gives \(\langle\psi,A\chi\rangle=-\langle A\psi,\chi\rangle\), hence \(\langle\psi,A\psi\rangle=0\), and the quotient does not see the field.

The conductivity does. With \((P+A)\phi_B=X\), \(\sigma_{B}=\langle\phi_B,X\rangle=\langle\phi_B,P\phi_B\rangle\). Using \(\phi_B\) as a trial in the zero-field bound gives \(\sigma\ge\sigma_B^2/\sigma_B=\sigma_B\). The trial \(\phi\), however, still returns \(\sigma\), which may exceed \(\sigma_B\). In the 24-state model with such a rotation, \(\sigma_B=0.28433\) while the quotient stays at 0.42274. The proof rests on a symmetric operator, and \(P+A\) is not symmetric. A special case escapes: if \(\phi=k_za(E)\) in a parabolic band and \(\mathbf B\) points along \(z\), then \(A\phi=0\), the conductivity is unchanged and the bound still holds.

## Polar optical phonons

I return to the parabolic band with few electrons, now with unscreened Fröhlich coupling to phonons of one energy \(\omega\):
\[
|M_Q|^2=\frac{2\pi\omega\kappa}{VQ^2},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0},\qquad N=\frac1{e^{\beta\omega}-1}.
\]
\(P\) is isotropic and \(X\propto k_z\), so \(\phi=k_za(E)\), taking \(q=1\). Emission from \(E'=E+\omega\) contributes as much to the quadratic form as absorption from \(E\), by the symmetry of \(W\). Hence
\[
\langle\psi,P\psi\rangle=\frac{2\beta}{V}\sum_{kk'}f_0(E)\,2\pi|M_Q|^2N\,\delta(E'-E-\omega)(\psi-\psi')^2 .
\]
Let \(x\) be the cosine of the angle between \(\mathbf k\) and \(\mathbf k'\). Averaged over orientations, \((\psi-\psi')^2\) becomes \(\frac13(k^2a^2+k'^2a'^2-2kk'x\,aa')\). The sums become \(\frac{V}{8\pi^3}\int4\pi k^2dk\) and \(\frac{V}{8\pi^3}\int2\pi k'^2dk'dx\), so the constants combine to
\[
2\beta N\omega\kappa\,\frac{4\pi(2\pi)^3}{64\pi^6}\cdot\frac13=\frac{\beta N\omega\kappa}{3\pi^2}.
\]
Also \(k^2dk=mk\,dE\), and the delta function leaves \(mk'\). With \(Q^2=k^2+k'^2-2kk'x\) and \(L=\ln\frac{k'+k}{k'-k}\), the angular integrals are
\[
\int_{-1}^{1}\frac{dx}{Q^2}=\frac{L}{kk'},\qquad
\int_{-1}^{1}\frac{x\,dx}{Q^2}=\frac{1}{2kk'}\Big[\frac{(k^2+k'^2)L}{kk'}-2\Big],
\]
the second from \(x=(k^2+k'^2-Q^2)/2kk'\). Dividing by \(n=\langle k_z,X\rangle=\frac{\beta}{3\pi^2}\int k^3f_0\,dE\),
\[
\frac{\langle\psi,P\psi\rangle}{n}=N\omega\kappa m^2\,
\frac{\int e^{-\beta E}\{(k^2a^2+k'^2a'^2)L-[(k^2+k'^2)L-2kk']aa'\}dE}{\int k^3e^{-\beta E}dE}.
\]

For constant \(a\), a rigidly displaced distribution, the logarithms cancel and the brace is \(2kk'=4m\sqrt{E(E+\omega)}\). Put \(z=\beta\omega\) and \(E=\frac\omega2(\cosh t-1)\):
\[
\int_0^\infty\!\!\sqrt{E(E+\omega)}\,e^{-\beta E}dE=\frac{\omega^2}{4}e^{z/2}\!\int_0^\infty\!\!\sinh^2t\,e^{-\frac z2\cosh t}dt=\frac{\omega^2}{2z}e^{z/2}K_1\!\Big(\frac z2\Big).
\]
The denominator is \((2m)^{3/2}\frac{3\sqrt\pi}{4}\beta^{-5/2}\), and \(Ne^{z/2}=1/(2\sinh\frac z2)\). The bound \(\mu\ge n/\langle\psi,P\psi\rangle\) becomes
\[
\mu\ge\mu_0=3\sqrt{\frac\pi2}\;\frac{\sinh(z/2)}{(\beta m)^{3/2}\omega^2\kappa\,K_1(z/2)} .
\]

Two limits show its character. For \(z\to0\), \(\sinh(z/2)/K_1(z/2)\to z^2/4\), and \(\mu_0\to\frac34\sqrt{\pi/2}\,\beta^{1/2}/(m^{3/2}\kappa)\), falling as \(T^{-1/2}\). For \(z\to\infty\), \(K_1(z/2)\to\sqrt{\pi/z}\,e^{-z/2}\) gives
\[
\mu_0\to\frac{3}{2\sqrt2}\,\frac{kT\,e^{z}}{m^{3/2}\omega^{3/2}\kappa}.
\]
The true mobility in this cold limit is also accessible. An electron with \(E\ll\omega\) must absorb, at rate \(N\omega\kappa mL/k\to2N\omega\kappa m/\sqrt{2m\omega}\). It then re-emits quickly, keeping a negligible memory of its direction. So \(\mu\to e^{z}/(\sqrt2\,m^{3/2}\omega^{1/2}\kappa)\), and \(\mu_0/\mu\to3/(2z)\). The bound holds but becomes poor: the displaced distribution also displaces the few electrons above \(\omega\), which emit fast and carry the large momentum \(k'\). Absorption and emission events weigh equally in the symmetric form, but split by state, as \(\sum_k\psi_k(P\psi)_k\), the states above \(\omega\) supply nearly all of the dissipation (96 % at \(z=10\)).

## Numbers at room temperature

Round model parameters: \(m=0.1\), \(\omega=30\) meV, \(\varepsilon_\infty=10\), \(\varepsilon_0=12\), \(T=300\) K. Then \(\kappa=0.016667\), \(\omega=1.10248\times10^{-3}\) and \(kT=9.50043\times10^{-4}\) hartree, and \(z=1.1605\). With \((\beta m)^{3/2}=105.26^{3/2}=1079.9\),
\[
\mu_0=\frac{3(1.2533)(0.61334)}{(1079.9)(1.2155\times10^{-6})(0.016667)(1.3631)}\approx7.73\times10^4,
\]
or 3290 cm²/(V s), one atomic unit being 0.042544 cm²/(V s).

The reference comes from the Boltzmann equation itself. Dividing \(P\phi=X\) by \(\beta f_0k_z\) gives
\[
\sum_{\pm}R_\pm\Big[a(E)-\frac{k_\pm}{k}\bar x_\pm\,a(E\pm\omega)\Big]=\frac1m ,
\]
where \(R_\pm\) are the absorption and emission rates, \(k_\pm\) the final wave numbers and \(\bar x_\pm\) the mean cosines. Energies that differ by multiples of \(\omega\) form separate ladders, each a tridiagonal system. The converged solution gives 3796 cm²/(V s) for this model, which leaves out screening, non-parabolicity and every other scatterer. The displaced distribution reaches 86.7 % of it.

Adding \(u_1=k_zE/kT\) gives, per electron, \(b=(1,\,2.5)\) and, in units of \(10^{-5}\), \(D_{00}=1.29311\), \(D_{01}=3.47115\), \(D_{11}=12.5973\). Then
\[
b^TD^{-1}b=\frac{D_{11}-5D_{01}+6.25D_{00}}{D_{00}D_{11}-D_{01}^2}=\frac{3.323\times10^{-5}}{4.241\times10^{-10}}\approx7.84\times10^4,
\]
or 3334 cm²/(V s). Degrees 2, 3 and 4 reach 92.2, 94.9 and 96.0 % of the reference.

This slow rise fits the shape of the solution. Above \(E=\omega\) emission sets in with a rate that starts as \(\sqrt{E-\omega}\), and \(a\) falls from about 6800 cm²/(V s) at \(0.95\,\omega\) to about 3100 at \(1.5\,\omega\). Degree-4 polynomials multiplied by the out-scattering time, which contains this threshold, reach 98.2 %. Functions built separately between successive multiples of \(\omega\) up to \(12\,\omega\), as polynomials in the square root of the energy above the lower multiple, and constant beyond, reach 99.999 %.

The out-scattering time can also be used naively, as \(a=1/[m(R_++R_-)]\) and \(\mu=\langle a\rangle\). That gives 1979 cm²/(V s), about half the reference. The same function in the quotient gives 3522, or 93 %. The gain has a definite sign: for this trial \(\langle\psi,P\psi\rangle\) equals \(\langle\psi,X\rangle\) minus the in-scattering part, which is positive because \(1/Q^2\) favours forward angles. The quotient therefore exceeds \(\langle\psi,X\rangle\).

Multiplying the reference \(a\) by \(1+\delta\,E/(E+kT)\) costs 0.036 % of the mobility for \(\delta=0.1\) and 0.1285 % for \(\delta=0.2\). The ratio is 3.6 rather than 4 because the denominator of the deficit formula grows with \(\delta\).

For \(n=10^{16}\) cm\(^{-3}\), treated as non-degenerate, the displaced distribution gives a lower bound of 5.27 S/cm for this model; the reference is 6.08 S/cm. The last digit depends on these idealizations: at this density Pauli blocking lowers the reference by about 0.1 %, and static Debye screening of the coupling raises both values by about 1 %. Further scatterers in a real sample can lower the conductivity below either value.

## Two mechanisms at once

Let \(P=P_1+P_2\) with the same \(X\). The bound can be written \(1/\sigma=\min_\psi\langle\psi,P\psi\rangle/\langle\psi,X\rangle^2\). The minimum of a sum is at least the sum of the separate minima, so at fixed density
\[
\frac1\mu\ge\frac1{\mu_1}+\frac1{\mu_2}.
\]
Matthiessen's rule, which takes the equality, never underestimates the mobility within this theory. It is exact when one trial minimizes both terms.

Add the elastic acoustic scattering of the first section, with \(\gamma_T=5\times10^{12}\) s\(^{-1}\). This rate is chosen to make the two mechanisms comparable; acoustic phonons in GaAs at room temperature scatter much more weakly. Alone, the chosen rate gives 2646 cm²/(V s). The rule predicts \((1/3796+1/2646)^{-1}=1559\) cm²/(V s); the joint solution gives 1528, so the rule is 2.0 % too high. Trials of degree 0 and 2 give 1367 and 1469 from below. Once the separate mobilities are known, the joint one is thus enclosed between 1469 and 1559 cm²/(V s) without solving the joint equation. The numerical output lists these values with further digits.

## Calculated quantities

```
Few-state model, 24 states, kT = 1, dimensionless
sigma from nonlinear steady state: 0.42274 
sigma from linear equation: 0.42274 
T * entropy production / field^2: 0.42274 
largest quotient of 2000 random trials: 0.18757 
numerically maximised quotient: 0.42274 
sigma_xx in magnetic field: 0.28433 
quotient of zero-field solution there: 0.42274 
Polar optical model
mass: 0.1 electron masses
phonon energy: 30 meV
phonon energy: 0.00110248 hartree
eps_inf: 10 
eps_0: 12 
kappa: 0.016667 
temperature: 300 K
kT: 0.000950043 hartree
z = omega/kT: 1.1605 
phonon occupation: 0.45633 
sinh(z/2): 0.61334 
K1(z/2): 1.3631 
absorption rate at E=kT, formula: 0.00010095 a.u.
absorption rate at E=kT, direct: 0.00010095 a.u.
closed-form bound: 77333 a.u.
mobility unit: 0.042544 cm2/(V s) per a.u.
two-term b0: 1 
two-term b1: 2.5 
two-term D00: 1.293106e-05 a.u.
two-term D01: 3.471147e-05 a.u.
two-term D11: 1.259727e-04 a.u.
bound, degree 0: 3290.05 cm2/(V s), 86.666 % of reference
bound, degree 1: 3334.13 cm2/(V s), 87.827 % of reference
bound, degree 2: 3501.70 cm2/(V s), 92.241 % of reference
bound, degree 3: 3600.95 cm2/(V s), 94.856 % of reference
bound, degree 4: 3646.03 cm2/(V s), 96.043 % of reference
reference mobility: 3796.25 cm2/(V s)
reference a at 0.95 omega: 6800.9 cm2/(V s)
reference a at 1.5 omega: 3084.6 cm2/(V s)
out-scattering time, naive: 1979.32 cm2/(V s)
out-scattering time, as trial: 3521.59 cm2/(V s)
out-scattering time * degree 4: 98.198 % of reference
threshold-resolving functions: 99.9991 % of reference
deficit, trial distortion 0.1: 0.0360 %
deficit, trial distortion 0.2: 0.1285 %
electron density: 1e+16 cm^-3
conductivity bound, degree 0: 5.2712 S/cm
reference conductivity: 6.0823 S/cm
acoustic rate at E=kT: 5e+12 1/s
acoustic mobility alone: 2646.15 cm2/(V s)
acoustic degree-0 bound / exact: 0.88357 
both: bound, degree 0: 1366.77 cm2/(V s)
both: bound, degree 2: 1469.46 cm2/(V s)
both: reference mobility: 1528.19 cm2/(V s)
both: Matthiessen estimate: 1559.27 cm2/(V s)
```
